# How thin can an asymmetric quantum well be and still bind?: test program

```python
# Result under test: a well of width L between flat, unlimited barriers
# V1 < V2, with one effective mass m, binds an electron only if
#   L > Lc = arctan(sqrt((V2 - V1)/V1)) / k0,   k0 = sqrt(2 m V1)/hbar.
# V1: low barrier (left), V2: high barrier (right), E: level above well floor.
# Lengths are in nm, energies in eV, masses in free-electron masses.
# The formulas are compared with a diagonalized finite-volume Hamiltonian.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# hbar^2/(2 m0) in eV nm^2
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
V1, V2, M = 0.3, 0.9, 0.067
UNIFORM = (M, M, M)


def wave_number(energy, mass=M):
    return np.sqrt(mass * energy / KIN)


def threshold(low, high, m_well=M, m_high=M):
    slope_ratio = np.sqrt(m_well * (high - low) / (m_high * low))
    return np.arctan(slope_ratio) / wave_number(low, m_well)


def width_for_level(energy, n=0):
    k = wave_number(energy)
    k_low, k_high = wave_number(V1 - energy), wave_number(V2 - energy)
    return (np.arctan(k_low / k) + np.arctan(k_high / k) + n * np.pi) / k


def level(width, n=0):
    return brentq(lambda e: width_for_level(e, n) - width,
                  1e-5, V1 * (1 - 1e-12), xtol=1e-14)


def hamiltonian(width, low, high, masses, low_len, high_len, flat_end, cells):
    """Finite volumes; flux through a face uses the mean of the two masses.
    flat_end=True: zero slope at the far left; False: hard wall there."""
    h = width / cells
    counts = [int(round(low_len / h)), cells, int(round(high_len / h))]
    potential = np.repeat([low, 0.0, high], counts)
    mass = np.repeat(masses, counts)
    face = 2 * KIN / ((mass[:-1] + mass[1:]) * h**2)
    diagonal = potential.copy()
    diagonal[:-1] += face
    diagonal[1:] += face
    diagonal[-1] += 2 * KIN / (mass[-1] * h**2)
    if not flat_end:
        diagonal[0] += 2 * KIN / (mass[0] * h**2)
    return diagonal, -face, counts


def numeric_level(width, low=V1, high=V2, masses=UNIFORM, low_len=60.0,
                  high_len=12.0, flat_end=False, cells=200, n=0):
    d, off, _ = hamiltonian(width, low, high, masses, low_len, high_len,
                            flat_end, cells)
    return eigh_tridiagonal(d, off, eigvals_only=True, select='i',
                            select_range=(n, n))[0]


def numeric_threshold(start, stop, masses=UNIFORM, high_len=12.0, n=0):
    """Width at which level n of the zero-slope box crosses V1."""
    def gap(width):
        return numeric_level(width, masses=masses, low_len=10.0, n=n,
                             high_len=high_len, flat_end=True, cells=400) - V1
    return brentq(gap, start, stop, xtol=1e-8)


# --- threshold, its second member, and the two limiting cases
k0 = wave_number(V1)
Lc = threshold(V1, V2)
Lc_num = numeric_threshold(0.8, 2.0)
assert abs(Lc_num - Lc) < 2e-4
assert abs(np.arccos(np.sqrt(V1 / V2)) / k0 - Lc) < 1e-12
L_second = Lc + np.pi / k0
L_second_num = numeric_threshold(4.5, 7.0, n=1)
assert abs(L_second_num - L_second) < 2e-3
L_hard = np.pi / (2 * k0)
L_hard_num = numeric_threshold(1.5, 3.0, high_len=0.0)
assert abs(L_hard_num - L_hard) < 2e-4
# lower bound on the energy shows no binding, upper bound shows binding
assert numeric_level(1.31, low_len=10.0, flat_end=True) > V1
assert numeric_level(1.32, low_len=1000.0, cells=100) < V1
# equal barriers bind even a very thin well
thin = 0.3
thin_binding = V1 - numeric_level(thin, high=V1, low_len=150.0,
                                  high_len=150.0, cells=30)
assert thin_binding > 1e-3

# --- levels from the matching condition against diagonalization
for width, n in ((1.6, 0), (2.0, 0), (3.0, 0), (7.0, 0), (7.0, 1)):
    assert abs(level(width, n) - numeric_level(width, n=n)) < 5e-5

# --- quadratic law just above threshold, using numerical levels
ratios = []
excesses = (0.05, 0.025)
for excess in excesses:
    box = 10 / (k0**2 * excess)
    binding_num = V1 - numeric_level(Lc + excess, low_len=box, cells=100)
    ratios.append(binding_num / (V1 * (k0 * excess)**2))
extrapolated = 2 * ratios[1] - ratios[0]
assert abs(extrapolated - 1) < 0.01

# --- worked example: whole monolayers and a 2.0 nm well
monolayer = 0.283
four, five = 4 * monolayer, 5 * monolayer
assert numeric_level(four, low_len=10.0, flat_end=True) > V1
bind_five = V1 - level(five)
bind_five_num = V1 - numeric_level(five, low_len=250.0, cells=100)
assert abs(bind_five_num / bind_five - 1) < 0.01

L = 2.0
E = level(L)
binding = V1 - E
k, q1, q2 = wave_number(E), wave_number(V1 - E), wave_number(V2 - E)
norm = L + 1 / q1 + 1 / q2
share_low = (k**2 / (k**2 + q1**2)) / q1 / norm
share_high = (k**2 / (k**2 + q2**2)) / q2 / norm
d, off, counts = hamiltonian(L, V1, V2, UNIFORM, 60.0, 12.0, False, 200)
_, vec = eigh_tridiagonal(d, off, select='i', select_range=(0, 0))
density = vec[:, 0]**2 / np.sum(vec[:, 0]**2)
assert abs(density[:counts[0]].sum() - share_low) < 1e-3
assert abs(density[counts[0] + counts[1]:].sum() - share_high) < 1e-3

# --- neglected effects, with rough material values
m_low, m_high, alpha, x_valley = 0.096, 0.15, 0.6, 0.2
Lc_mass = threshold(V1, V2, M, m_high)
Lc_mass_num = numeric_threshold(0.6, 2.0, masses=(m_low, M, m_high))
assert abs(Lc_mass_num - Lc_mass) < 2e-4   # low-side mass has dropped out
m_well_top = M * (1 + alpha * V1)
Lc_both = threshold(V1, V2, m_well_top, m_high)
Lc_both_num = numeric_threshold(0.6, 2.0, masses=(m_low, m_well_top, m_high))
assert abs(Lc_both_num - Lc_both) < 2e-4
bind_mass = V1 - numeric_level(L, masses=(m_low, M, m_high))
assert abs(bind_mass - binding) > 1e-3     # but the binding does change

kT = const.k * 300 / const.e
L_thermal = width_for_level(V1 - kT)
L_xvalley = width_for_level(x_valley)
assert abs(numeric_level(L_xvalley) - x_valley) < 5e-5
field = 0.05                              # MV/cm
slope = field * 0.1                       # eV per nm
exponent = 4 * binding**1.5 * np.sqrt(M / KIN) / (3 * slope)
action = quad(lambda x: 2 * wave_number(max(binding - slope * x, 0.0)),
              0, binding / slope)[0]
assert abs(action / exponent - 1) < 1e-5
barrier_thickness = 20.0
leak = np.exp(-2 * q1 * barrier_thickness)

print(f"Low barrier V1 = {V1:.1f} eV, high barrier V2 = {V2:.1f} eV")
print(f"Uniform effective mass = {M:.3f} m0")
print(f"hbar^2/(2m) = {KIN / M:.4f} eV nm^2")
print(f"Threshold wave number k0 = {k0:.4f} 1/nm")
print(f"Threshold phase k0*Lc = {k0 * Lc:.4f} rad")
print(f"Critical thickness Lc, formula = {Lc:.4f} nm")
print(f"Critical thickness Lc, diagonalization = {Lc_num:.4f} nm")
print(f"Second-level threshold, formula = {L_second:.3f} nm")
print(f"Second-level threshold, diagonalization = {L_second_num:.3f} nm")
print(f"Hard-wall threshold, formula = {L_hard:.4f} nm")
print(f"Hard-wall threshold, diagonalization = {L_hard_num:.4f} nm")
print(f"Equal 0.3 eV barriers, {thin:.1f} nm well: "
      f"binding = {1e3 * thin_binding:.2f} meV")
for excess, ratio in zip(excesses, ratios):
    print(f"Numerical binding / quadratic law at L-Lc = {excess:.3f} nm: "
          f"{ratio:.4f}")
print(f"Same ratio extrapolated to L = Lc: {extrapolated:.4f}")
print(f"Monolayer thickness (rough input) = {monolayer:.3f} nm")
print(f"Four monolayers = {four:.3f} nm: no bound state")
print(f"Five monolayers = {five:.3f} nm: binding = {1e3 * bind_five:.2f} meV")
print(f"Five monolayers: decay length in low barrier = "
      f"{1 / wave_number(bind_five):.1f} nm")
print(f"Example well thickness L = {L:.1f} nm")
print(f"Level E, matching condition = {E:.4f} eV")
print(f"Level E, diagonalization = {numeric_level(L):.4f} eV")
print(f"Binding energy V1-E = {1e3 * binding:.1f} meV")
print(f"k = {k:.4f}, kappa1 = {q1:.4f}, kappa2 = {q2:.4f} 1/nm")
print(f"Decay length 1/kappa1 = {1 / q1:.2f} nm, 1/kappa2 = {1 / q2:.2f} nm")
print(f"Probability in low barrier = {100 * share_low:.1f} %")
print(f"Probability in well = {100 * (1 - share_low - share_high):.1f} %")
print(f"Probability in high barrier = {100 * share_high:.1f} %")
print(f"Rough barrier masses: low {m_low:.3f} m0, high {m_high:.2f} m0")
print(f"Lc with these barrier masses = {Lc_mass:.3f} nm")
print(f"Binding at L = {L:.1f} nm with these masses = "
      f"{1e3 * bind_mass:.1f} meV")
print(f"Rough nonparabolicity = {alpha:.1f} 1/eV, "
      f"well mass at V1 = {m_well_top:.4f} m0")
print(f"Lc with barrier masses and nonparabolicity in the well only = {Lc_both:.3f} nm")
print(f"Thermal energy at 300 K = {1e3 * kT:.1f} meV")
print(f"Thickness where binding equals kT at 300 K = {L_thermal:.2f} nm")
print(f"Field for tunnelling estimate = {field:.2f} MV/cm")
print(f"Tunnelling path at L = {L:.1f} nm = {binding / slope:.1f} nm")
print(f"Field tunnelling exponent = {exponent:.2f}, "
      f"factor = {np.exp(-exponent):.3f}")
print(f"Leak factor through {barrier_thickness:.0f} nm low barrier, "
      f"no field = {leak:.1e}")
print(f"AlAs X valley above GaAs band edge (rough input) = {x_valley:.1f} eV")
print(f"Thickness where the level falls to the X valley = {L_xvalley:.2f} nm")
print("all assertions hold")
```

It prints:

```
Low barrier V1 = 0.3 eV, high barrier V2 = 0.9 eV
Uniform effective mass = 0.067 m0
hbar^2/(2m) = 0.5687 eV nm^2
Threshold wave number k0 = 0.7263 1/nm
Threshold phase k0*Lc = 0.9553 rad
Critical thickness Lc, formula = 1.3153 nm
Critical thickness Lc, diagonalization = 1.3153 nm
Second-level threshold, formula = 5.641 nm
Second-level threshold, diagonalization = 5.640 nm
Hard-wall threshold, formula = 2.1626 nm
Hard-wall threshold, diagonalization = 2.1626 nm
Equal 0.3 eV barriers, 0.3 nm well: binding = 3.51 meV
Numerical binding / quadratic law at L-Lc = 0.050 nm: 0.9434
Numerical binding / quadratic law at L-Lc = 0.025 nm: 0.9727
Same ratio extrapolated to L = Lc: 1.0020
Monolayer thickness (rough input) = 0.283 nm
Four monolayers = 1.132 nm: no bound state
Five monolayers = 1.415 nm: binding = 1.40 meV
Five monolayers: decay length in low barrier = 20.1 nm
Example well thickness L = 2.0 nm
Level E, matching condition = 0.2628 eV
Level E, diagonalization = 0.2628 eV
Binding energy V1-E = 37.2 meV
k = 0.6798, kappa1 = 0.2557, kappa2 = 1.0585 1/nm
Decay length 1/kappa1 = 3.91 nm, 1/kappa2 = 0.94 nm
Probability in low barrier = 50.0 %
Probability in well = 46.0 %
Probability in high barrier = 4.0 %
Rough barrier masses: low 0.096 m0, high 0.15 m0
Lc with these barrier masses = 1.043 nm
Binding at L = 2.0 nm with these masses = 68.6 meV
Rough nonparabolicity = 0.6 1/eV, well mass at V1 = 0.0791 m0
Lc with barrier masses and nonparabolicity in the well only = 1.012 nm
Thermal energy at 300 K = 25.9 meV
Thickness where binding equals kT at 300 K = 1.85 nm
Field for tunnelling estimate = 0.05 MV/cm
Tunnelling path at L = 2.0 nm = 7.4 nm
Field tunnelling exponent = 2.54, factor = 0.079
Leak factor through 20 nm low barrier, no field = 3.6e-05
AlAs X valley above GaAs band edge (rough input) = 0.2 eV
Thickness where the level falls to the X valley = 2.86 nm
all assertions hold
```
